**Magnetic orbitals and natural occupations from the alpha–beta overlap**

The program tests that each singular value $s$ of the occupied alpha–beta overlap gives natural occupations $1+s$ and $1-s$, while each unmatched orbital has occupation 1. It expands small determinants in all configurations and asserts that their occupations and $\langle S^2\rangle$, the expectation value of total spin squared, agree with the singular-value formulas. For stretched disilane it diagonalizes the density matrix without using the singular vectors and asserts agreement for all 66 occupations. It also asserts that the singular values survive random rotations of the occupied orbitals, and that the magnetic pair sits on opposite silyl groups. At a Si–Si distance of 0.450 nm, unrestricted Hartree–Fock gives $s=0.1989$ and occupations 1.1989 and 0.8011. Singlet projection of the pair changes these to 1.383 and 0.617, close to the CASSCF(2,2) values 1.396 and 0.604. The output also gives the B3LYP singular value, two estimates of the singlet–triplet gap and the thermal triplet fraction at 800 K.

## Numerical check

```python
"""
Result under test: for a determinant with occupied alpha and beta orbitals,
the singular values s of their overlap give natural occupations 1+s and 1-s;
each unmatched orbital has occupation 1 and the remaining space has 0.
Definitions: S = atomic-orbital overlap, P = density matrix, a and b = the
paired alpha and beta orbitals, <S2> = expectation value of total spin squared.
Example: disilane stretched along Si-Si, UHF/def2-SVP, frozen SiH3 fragments.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, dft, mcscf, fci
from pyscf.fci import cistring

rng = np.random.default_rng(7)
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOLTZMANN_EV = constants.k / constants.e


def predicted_occupations(s, n_alpha, n_beta, n_orbitals):
    values = np.concatenate([1 + s, 1 - s, np.ones(abs(n_alpha - n_beta)),
                             np.zeros(n_orbitals)])
    return np.sort(values)[::-1][:n_orbitals]


def spin_squared(s, n_alpha, n_beta):
    m = (n_alpha - n_beta) / 2
    return m * (m + 1) + n_beta - np.sum(s**2)


def random_orthogonal(n):
    return np.linalg.qr(rng.normal(size=(n, n)))[0]


# Many-electron test: expand determinants in all configurations.
fci_occupation_error = 0.0
fci_spin_error = 0.0
for n_alpha, n_beta, share_orbital in [(2, 2, False), (3, 2, False),
                                       (3, 2, True)]:
    n_orb = 6
    alpha = random_orthogonal(n_orb)[:, :n_alpha]
    beta_start = rng.normal(size=(n_orb, n_beta))
    if share_orbital:
        beta_start[:, 0] = alpha[:, 0]
    beta = np.linalg.qr(beta_start)[0]
    strings_a = cistring.gen_occslst(range(n_orb), n_alpha)
    strings_b = cistring.gen_occslst(range(n_orb), n_beta)
    amplitudes_a = np.array([np.linalg.det(alpha[list(k)]) for k in strings_a])
    amplitudes_b = np.array([np.linalg.det(beta[list(k)]) for k in strings_b])
    vector = np.ascontiguousarray(np.outer(amplitudes_a, amplitudes_b))
    assert abs(np.sum(vector**2) - 1) < 1e-10
    density = fci.direct_spin1.make_rdm1(vector, n_orb, (n_alpha, n_beta))
    occupations = np.linalg.eigvalsh(density)[::-1]
    s_small = np.linalg.svd(alpha.T @ beta, compute_uv=False)
    expected = predicted_occupations(s_small, n_alpha, n_beta, n_orb)
    fci_occupation_error = max(fci_occupation_error,
                               np.max(abs(occupations - expected)))
    spin_direct = fci.spin_op.spin_square0(vector, n_orb, (n_alpha, n_beta))[0]
    fci_spin_error = max(fci_spin_error, abs(
        spin_direct - spin_squared(s_small, n_alpha, n_beta)))
assert fci_occupation_error < 1e-9
assert fci_spin_error < 1e-9

SIH_NM = 0.148
ANGLE_DEG = 110.0
BASIS = "def2-svp"


def disilane(distance_nm, spin=0):
    angle = np.deg2rad(ANGLE_DEG)
    radial, axial = SIH_NM * np.sin(angle), SIH_NM * np.cos(angle)
    atoms = []
    for z_si, direction, twist in [(0.0, 1, 0.0), (distance_nm, -1, np.pi/3)]:
        atoms.append(("Si", (0.0, 0.0, 10 * z_si)))
        for k in range(3):
            phi = twist + 2 * np.pi * k / 3
            atoms.append(("H", (10 * radial * np.cos(phi),
                                10 * radial * np.sin(phi),
                                10 * (z_si + direction * axial))))
    return gto.M(atom=atoms, basis=BASIS, unit="Angstrom", spin=spin,
                 verbose=0)


def converge(mf, density):
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 150
    mf.kernel(density)
    if not mf.converged:
        orbitals, occupation = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(orbitals, occupation)
    assert mf.converged
    return mf


def broken_symmetry(mol):
    restricted = scf.RHF(mol)
    restricted.kernel()
    n = mol.nelectron // 2
    alpha = restricted.mo_coeff[:, :n].copy()
    beta = alpha.copy()
    homo, lumo = restricted.mo_coeff[:, n-1], restricted.mo_coeff[:, n]
    alpha[:, -1] = (homo + lumo) / np.sqrt(2)
    beta[:, -1] = (homo - lumo) / np.sqrt(2)
    guess = np.array([alpha @ alpha.T, beta @ beta.T])
    return restricted, converge(scf.UHF(mol), guess)


def occupied(mf):
    return [mf.mo_coeff[k][:, mf.mo_occ[k] > 0] for k in (0, 1)]


def overlap_svd(mf, overlap):
    alpha, beta = occupied(mf)
    u, s, vt = np.linalg.svd(alpha.T @ overlap @ beta)
    return alpha @ u, np.minimum(s, 1.0), beta @ vt.T


distances = [0.235, 0.380, 0.450, 0.550]
main_distance = 0.450
scan = []
saved = {}
for distance in distances:
    mol = disilane(distance)
    restricted, uhf = broken_symmetry(mol)
    overlap = mol.intor("int1e_ovlp")
    a, s, b = overlap_svd(uhf, overlap)
    n_a, n_b = mol.nelec
    scan.append((distance, s[-1], s[-2], spin_squared(s, n_a, n_b),
                 uhf.e_tot, np.count_nonzero(s < 0.9)))
    if distance in (distances[0], main_distance):
        assert uhf.stability(return_status=True)[2]
    if distance == main_distance:
        saved = dict(mol=mol, restricted=restricted, uhf=uhf,
                     overlap=overlap, a=a, s=s, b=b)
smallest = np.array([row[1] for row in scan])
assert 1 - smallest[0] < 1e-4 and scan[0][5] == 0
assert np.all(np.diff(smallest) < 1e-5)

# Main molecular test: diagonalize the density without singular vectors.
mol, uhf, overlap = saved["mol"], saved["uhf"], saved["overlap"]
a, s, b = saved["a"], saved["s"], saved["b"]
n_alpha, n_beta = mol.nelec
n_ao = mol.nao_nr()
eigenvalues, vectors = np.linalg.eigh(overlap)
root = (vectors * np.sqrt(eigenvalues)) @ vectors.T
inverse_root = (vectors / np.sqrt(eigenvalues)) @ vectors.T
density_a, density_b = uhf.make_rdm1()
total_density = density_a + density_b
natural, natural_vectors = np.linalg.eigh(root @ total_density @ root)
natural, natural_vectors = natural[::-1], natural_vectors[:, ::-1]
natural_orbitals = inverse_root @ natural_vectors
occupation_error = np.max(abs(
    natural - predicted_occupations(s, n_alpha, n_beta, n_ao)))
assert occupation_error < 1e-8

spin_eigenvalues = np.linalg.eigvalsh(root @ (density_a - density_b) @ root)
spin_prediction = np.zeros(n_ao)
spin_prediction[:n_beta] = np.sqrt(1 - s**2)
spin_prediction[n_beta:2*n_beta] = -np.sqrt(1 - s**2)
spin_error = np.max(abs(spin_eigenvalues - np.sort(spin_prediction)))
assert spin_error < 1e-6  # square root magnifies rounding near s = 1

s_mag, a_mag, b_mag = s[-1], a[:, -1], b[:, -1]
assert np.count_nonzero(s < 0.9) == 1
for sign in (1, -1):
    orbital = (a_mag + sign*b_mag) / np.sqrt(2*(1 + sign*s_mag))
    residual = total_density @ overlap @ orbital - (1 + sign*s_mag)*orbital
    assert abs(orbital @ overlap @ orbital - 1) < 1e-8
    assert np.max(abs(residual)) < 1e-7

alpha, beta = occupied(uhf)
mixed_a = alpha @ random_orthogonal(n_alpha)
mixed_b = beta @ random_orthogonal(n_beta)
mixed_overlap = mixed_a.T @ overlap @ mixed_b
rotation_error = np.max(abs(np.linalg.svd(mixed_overlap, compute_uv=False)-s))
assert rotation_error < 1e-9
trial = rng.normal(size=(n_alpha, 500))
trial /= np.linalg.norm(trial, axis=0)
projection = np.linalg.norm(beta.T @ overlap @ alpha @ trial, axis=0)
assert np.min(projection) >= s_mag - 1e-10
homo_overlap = abs(alpha[:, -1] @ overlap @ beta[:, -1])
homo_weight = (alpha[:, -1] @ overlap @ a_mag)**2

fragment_end = mol.aoslice_by_atom()[3, 3]
left_a = np.sum((root @ a_mag)[:fragment_end]**2)
left_b = np.sum((root @ b_mag)[:fragment_end]**2)
assert abs(left_a - left_b) > 0.5

# Singlet projection of the isolated pair from its two-electron function.
pair_a = np.array([1.0, 0.0])
pair_b = np.array([s_mag, np.sqrt(1 - s_mag**2)])
singlet = np.outer(pair_a, pair_b) + np.outer(pair_b, pair_a)
singlet /= np.linalg.norm(singlet)
projected = np.linalg.eigvalsh(2 * singlet @ singlet.T)
projected_shift = 2*s_mag / (1 + s_mag**2)
assert np.allclose(projected, [1-projected_shift, 1+projected_shift], atol=1e-10)

# Estimates of correlation, spin-state and thermal effects.
cas = mcscf.CASSCF(saved["restricted"], 2, 2)
cas.fix_spin_(ss=0)
cas.kernel(natural_orbitals)
assert cas.converged
cas_occupations = np.linalg.eigvalsh(
    cas.fcisolver.make_rdm1(cas.ci, 2, (1, 1)))

triplet_mol = disilane(main_distance, spin=2)
triplet_a = natural_orbitals[:, :n_alpha+1]
triplet_b = natural_orbitals[:, :n_beta-1]
triplet_guess = np.array([triplet_a @ triplet_a.T, triplet_b @ triplet_b.T])
triplet = converge(scf.UHF(triplet_mol), triplet_guess)
rohf = converge(scf.ROHF(triplet_mol), triplet_guess)
bs_spin = spin_squared(s, n_alpha, n_beta)
triplet_spin = triplet.spin_square()[0]
exchange_ev = HARTREE_EV*(uhf.e_tot-triplet.e_tot)/(triplet_spin-bs_spin)
projected_gap = -2 * exchange_ev
cas_gap = HARTREE_EV * (rohf.e_tot - cas.e_tot)
assert projected_gap > 0 and cas_gap > 0

temperature = 800.0
thermal_ev = BOLTZMANN_EV * temperature
triplet_weight = 3 * np.exp(-cas_gap / thermal_ev)
triplet_fraction = triplet_weight / (1 + triplet_weight)

uks = dft.UKS(mol)
uks.xc = "b3lyp"
uks.grids.level = 1
uks.conv_tol = 1e-8
uks.max_cycle = 150
uks.kernel(uhf.make_rdm1())
assert uks.converged
s_dft = overlap_svd(uks, overlap)[1][-1]
assert s_dft > s_mag

main_energy = next(row[4] for row in scan if row[0] == main_distance)
stretch_ev = HARTREE_EV * (main_energy - scan[0][4])
print(f"Configuration-space occupation error: {fci_occupation_error:.1e}")
print(f"Configuration-space <S2> error: {fci_spin_error:.1e}")
print(f"Basis {BASIS}; atomic orbitals: {n_ao}")
print(f"Alpha electrons: {n_alpha}; beta electrons: {n_beta}")
print(f"Si-H length: {SIH_NM:.3f} nm; H-Si-Si angle: {ANGLE_DEG:.1f} degrees")
print("UHF scan: Si-Si/nm, smallest s, next s, <S2>, pairs with s<0.9")
for row in scan:
    print(f"  {row[0]:.3f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}  {row[5]}")
print(f"Main Si-Si distance: {main_distance:.3f} nm")
print(f"Main UHF energy: {uhf.e_tot:.6f} hartree")
print(f"Magnetic singular value: {s_mag:.6f}")
print(f"Predicted occupations: {1+s_mag:.6f}, {1-s_mag:.6f}")
print(f"Diagonalized occupations: {natural[n_beta-1]:.6f}, "
      f"{natural[n_beta]:.6f}")
print(f"Largest error over all occupations: {occupation_error:.1e}")
print(f"Magnetic spin-density eigenvalue: +/-{np.sqrt(1-s_mag**2):.6f}")
print(f"Largest spin-density eigenvalue error: {spin_error:.1e}")
print(f"Singular-value change after orbital rotations: {rotation_error:.1e}")
print(f"Canonical HOMO-HOMO overlap magnitude: {homo_overlap:.6f}")
print(f"Weight of magnetic alpha orbital in alpha HOMO: {homo_weight:.6f}")
print(f"Lowdin population on first SiH3, alpha orbital: {left_a:.5f}")
print(f"Lowdin population on first SiH3, beta orbital: {left_b:.5f}")
print(f"Singlet-projected pair occupations: {projected[1]:.5f}, "
      f"{projected[0]:.5f}")
print(f"CASSCF(2,2) occupations: {cas_occupations[1]:.5f}, "
      f"{cas_occupations[0]:.5f}")
print(f"B3LYP magnetic singular value: {s_dft:.4f}")
print(f"B3LYP pair occupations: {1+s_dft:.4f}, {1-s_dft:.4f}")
print(f"UHF triplet <S2>: {triplet_spin:.5f}")
print(f"Exchange J for H=-2J S1.S2: {exchange_ev:.5f} eV")
print(f"Triplet-singlet gap, spin-projected UHF: {projected_gap:.5f} eV")
print(f"Triplet-singlet gap, ROHF minus CASSCF: {cas_gap:.5f} eV")
print(f"Temperature: {temperature:.0f} K; kT: {thermal_ev:.5f} eV")
print(f"Thermal triplet fraction at fixed geometry: {triplet_fraction:.4f}")
print(f"UHF stretch energy from 0.235 nm: {stretch_ev:.3f} eV")
print("every check passed")
```

Output:

```
Configuration-space occupation error: 1.1e-15
Configuration-space <S2> error: 1.3e-15
Basis def2-svp; atomic orbitals: 66
Alpha electrons: 17; beta electrons: 17
Si-H length: 0.148 nm; H-Si-Si angle: 110.0 degrees
UHF scan: Si-Si/nm, smallest s, next s, <S2>, pairs with s<0.9
  0.235  1.00000  1.00000  0.00000  0
  0.380  0.45410  0.99876  0.79972  1
  0.450  0.19890  0.99863  0.96737  1
  0.550  0.05645  0.99859  1.00396  1
Main Si-Si distance: 0.450 nm
Main UHF energy: -581.068586 hartree
Magnetic singular value: 0.198900
Predicted occupations: 1.198900, 0.801100
Diagonalized occupations: 1.198900, 0.801100
Largest error over all occupations: 5.5e-14
Magnetic spin-density eigenvalue: +/-0.980020
Largest spin-density eigenvalue error: 2.8e-09
Singular-value change after orbital rotations: 5.2e-15
Canonical HOMO-HOMO overlap magnitude: 0.198412
Weight of magnetic alpha orbital in alpha HOMO: 0.981009
Lowdin population on first SiH3, alpha orbital: 0.98574
Lowdin population on first SiH3, beta orbital: 0.01426
Singlet-projected pair occupations: 1.38266, 0.61734
CASSCF(2,2) occupations: 1.39601, 0.60399
B3LYP magnetic singular value: 0.3846
B3LYP pair occupations: 1.3846, 0.6154
UHF triplet <S2>: 2.00739
Exchange J for H=-2J S1.S2: -0.09957 eV
Triplet-singlet gap, spin-projected UHF: 0.19915 eV
Triplet-singlet gap, ROHF minus CASSCF: 0.21676 eV
Temperature: 800 K; kT: 0.06894 eV
Thermal triplet fraction at fixed geometry: 0.1145
UHF stretch energy from 0.235 nm: 2.447 eV
every check passed
```
